## Flat bands along X–W and the second-neighbour transverse mass

### Model and conventions

A zinc-blende crystal has its anion at the origin and cations at $(a/4)(1,1,1)$, $(a/4)(1,-1,-1)$, $(a/4)(-1,1,-1)$ and $(a/4)(-1,-1,1)$. Each atom carries $s$, $p_x,p_y,p_z$ and, in the sp³s* version, an excited $s^*$ orbital. The orbitals are orthonormal, spin is omitted, and Bloch sums carry the phase of the atomic position. Nearest-neighbour elements contain

$$g_j=\tfrac14\sum_{n=1}^4\sigma_{jn}e^{i\mathbf k\cdot\mathbf d_n},$$

with signs $(++++)$, $(++--)$, $(+-+-)$, $(+--+)$ for $j=0,1,2,3$. The $s_a$–$p_c$ elements are $V(g_1,g_2,g_3)$, and those of $s^*_a$ have $V_*$ in place of $V$. The $p_a$–$p_c$ elements are $V_{xx}g_0$ for equal orbitals and $Ug_3$, $Ug_2$, $Ug_1$ for the pairs $xy$, $xz$, $yz$. The $s$–$s$ elements are proportional to $g_0$, and $s^*$ couples to $p$ orbitals alone.

### Why the bands are flat

On the line $\mathbf k=(2\pi/a)(1,q,0)$, from X at $q=0$ to W at $q=1/2$, set $\theta=\pi q/2$. The sums give

$$g_0=g_2=0,\qquad g_1=i\cos\theta,\qquad g_3=-\sin\theta .$$

Let $|p_x'\rangle=-i|p_x\rangle$ on the cation and define

$$|P\rangle=\cos\theta|p_x'\rangle-\sin\theta|p_z\rangle,\qquad |Q\rangle=\sin\theta|p_x'\rangle+\cos\theta|p_z\rangle .$$

Then $s_a$ and $s_a^*$ couple to $P$ with strengths $V$ and $V_*$ and not to $Q$, while $p_{y,a}$ couples to $Q$ with $iU$ and not to $P$. The blocks $\{s_a,s_a^*,P\}$ and $\{p_{y,a},Q\}$ therefore contain no $q$. Exchanging anion and cation gives the other two blocks. All nearest-neighbour sp³ and sp³s* bands are dispersionless along X–W, so a nondegenerate X level has infinite transverse mass.

### Second neighbours

Let $E_{xx}(110)$ and $E_{xx}(011)$ be the $p_x$–$p_x$ elements for displacements $(a/2)(1,1,0)$ and $(a/2)(0,1,1)$. In the two-centre approximation, second-neighbour elements between different members of the set $s,p_x,p_y,p_z$ vanish on the line. The diagonal sums are

$$\begin{aligned}
ss:&\quad -4E_{ss}(110),\qquad\qquad p_y:\quad -4E_{xx}(011),\\
p_x:&\quad -4E_{xx}(110)-4D\cos\pi q,\\
p_z:&\quad -4E_{xx}(110)+4D\cos\pi q,
\end{aligned}$$

where $D=E_{xx}(110)-E_{xx}(011)$. The $ss$ term stays flat.

For the diamond-type valence level X₄, with equal atoms, the unperturbed state is half $p_y$ and half $Q$. If $E_{xx}(011)$ alone is kept, $Q$ shifts by $-4E_{xx}(011)\cos^2\pi q$, and the first-order shift is

$$\delta E_{X_4}=-2E_{xx}(011)\,(1+\cos^2\pi q).$$

### Transverse mass of the conduction valley

The valley is taken as the middle level $E_X$ of $\{s_a,s_a^*,P\}$ at X. From here $D$ refers to the cation, and constant shifts are absorbed in the on-site energies $E_s,E_*,E_p$ and $E_y$ (for $p_{y,a}$). In the basis $(P,Q)$ the cation $p$ matrix is

$$E_p-4D\cos\pi q\begin{pmatrix}\cos\pi q&\sin\pi q\\ \sin\pi q&-\cos\pi q\end{pmatrix}.$$

Eliminating every orbital except $P$ leaves

$$E-E_p+4D\cos^2\pi q-\frac{V^2}{E-E_s}-\frac{V_*^2}{E-E_*}
=\frac{16D^2\cos^2\pi q\,\sin^2\pi q}{E-E_p-4D\cos^2\pi q-U^2/(E-E_y)} .$$

Define the separations $A=E_X-E_s$, $B=E_*-E_X$, $\delta=E_p-E_X$, $\eta=E_X-E_y$, all taken positive, and $\Delta=\delta+U^2/\eta$. Expansion to order $q^2$, with $q=k_\perp a/2\pi$, gives

$$m_t=\frac{\hbar^2}{2a^2D}\,\frac1w\left(1+\frac{4D}{\Delta}\right),\qquad
\frac1w=1+\frac{V^2}{A^2}+\frac{V_*^2}{B^2}.$$

Here $w$ is the $P$ weight of the X state. The last factor comes from $P$–$Q$ mixing. The $D_{2d}$ symmetry at X makes both transverse masses equal.

### Dimensional analysis

The combination $m_ta^2D/\hbar^2$ depends on energy ratios alone. At fixed energies $m_t\propto a^{-2}$; multiplying all energies by $\lambda$ divides $m_t$ by $\lambda$.

To compare parameters at one valley energy, hold $E_X$ and the on-site energies fixed and adjust $V_*$. The secular equation at X requires

$$V_*^2=B\left(\delta-4D+\frac{V^2}{A}\right)\ge0,\qquad
\frac1w=1+\frac{V^2}{A^2}+\frac{\delta-4D+V^2/A}{B}.$$

### Limits and crossovers

**Second-neighbour strength $D$.** With $1/w_0$ the value of $1/w$ at $D=0$,

$$m_t=\frac{\hbar^2}{2a^2}\left[\frac{1}{w_0D}+4\left(\frac1{w_0\Delta}-\frac1B\right)-\frac{16D}{B\Delta}\right].$$

For small $D$ the mass diverges as $1/D$, and the first correction is independent of $D$. The mass decreases throughout the allowed range, which ends at $D_m=(\delta+V^2/A)/4$, where $s^*$ decouples. The first and last terms have equal magnitude at $D_\times=\tfrac14\sqrt{B\Delta/w_0}$.

**Coupling $V$.** The weight factor is

$$\frac1w=\left(1+\frac{\delta-4D}{B}\right)\left(1+\frac{V^2}{V_\times^2}\right),\qquad
V_\times^2=\frac{1+(\delta-4D)/B}{1/A^2+1/(AB)} .$$

For $4D<\delta$, small $V$ gives a constant mass with relative correction $V^2/V_\times^2$. Large $V$ gives $m_t\propto V^2$ with relative correction $V_\times^2/V^2$.

**Coupling $U$.** The crossover is $U_\times=\sqrt{\delta\eta}$. The mixing factor becomes

$$1+\frac{4D}{\Delta}\simeq
\begin{cases}1+\dfrac{4D}{\delta}\left(1-\dfrac{U^2}{U_\times^2}\right),&U\ll U_\times,\\
1+\dfrac{4D\eta}{U^2},&U\gg U_\times.\end{cases}$$

**Wavevector $q$.** At fixed hoppings and to first order in $D$,

$$E(q)-E(0)=4w_fD\sin^2\pi q,$$

where $w_f$ is the $P$ weight of the flat nearest-neighbour level. Near X this is $4w_fD\pi^2q^2(1-\pi^2q^2/3)$; near W it is $4w_fD[1-\pi^2(1/2-q)^2]$. The curvature changes sign at $q=1/4$.

### Numbers for an AlAs model

The compiled fundamental gap of AlAs is 2.16 eV at 300 K (Wing 2021). The model assigns this value to $E_X$, measured from the valence-band top. All other parameters are assumed: $a=$ 0.57 nm, $E_s=$ −7.5 eV, $E_*=$ 7.5 eV, $E_p=$ 3.5 eV, $E_y=$ 1.0 eV, $V=$ 5.0 eV, $U=$ 4.0 eV and $D=$ 0.3 eV. The valley condition then gives $V_*=$ 3.82 eV and $w=$ 0.562.

The mixing factor is 1.08, and the model mass is $m_t=$ 0.750 $m_e$. Varying $D$ at fixed $E_X$ gives:

| $D$ (eV) | $m_t/m_e$ |
|---:|---:|
| 0.1 | 2.32 |
| 0.3 | 0.750 |
| 0.982 (end of range) | 0.191 |

The crossover $D_\times=$ 3.18 eV lies beyond the end of the range. The chosen $V$ is below $V_\times=$ 5.84 eV, while $U$ is above $U_\times=$ 1.25 eV. The first-order curvature changes sign at $k_\perp=\pi/(2a)=$ 2.76 nm⁻¹.

At W, $\cos\pi q=0$ removes the $p_x$–$p_z$ splitting. The level there equals the flat level obtained with the same hoppings and $D=0$, which lies 0.655 eV above $E_X$. Thus the second-neighbour difference $D$ lowers X relative to W and gives the model valley its finite transverse mass.